\section*{Kohler's variational lower bound on the Boltzmann conductivity and carrier mobility}

\section{The form fixed by scaling}

Multiplying the drive $X$ on the carriers by $s$, at fixed collision operator $P$, multiplies the conductivity by $s^2$: one factor enters the deviation, the other the current. Multiplying $P$ by $s$ divides the conductivity by $s$. Suppose an estimate uses a trial deviation $\phi$ through $\langle X,\phi\rangle^a/\langle\phi,P\phi\rangle^b$. These scalings require $a=2$, $b=1$:
\[
\sigma[\phi]=\frac{\langle X,\phi\rangle^2}{\langle\phi,P\phi\rangle}.
\]
The arbitrary amplitude of $\phi$ then cancels, and reversing the field changes nothing. Scaling cannot say whether $\sigma[\phi]$ lies above or below the conductivity.

I use $\hbar=|e|=m_e=4\pi\varepsilon_0=1$ in formulas. The field $E$ is weak, uniform and along $x$; there is no magnetic field, and the scatterers stay in equilibrium. For carriers of charge $q$ and equilibrium occupation $f_0$,
\[
f=f_0+w\Phi,\quad w=-\frac{\partial f_0}{\partial\varepsilon}=\frac{f_0(1-f_0)}{k_BT},\quad
\langle a,b\rangle=\frac1{\mathcal V}\sum_k a_kb_k ,
\]
where the sum includes spin.

\section{Simplest case: independent lifetimes}

Let each state relax alone, $(P\phi)_k=w_k\phi_k/\tau_k$. In a steady state, drift and collisions balance:
\[
-qE\,\frac{\partial f_0}{\partial k_x}-P\Phi=0 .
\]
Since $\partial f_0/\partial k_x=-wv_x$, this is $P\Phi=EX$ with $X=qwv_x$. At unit field $\Phi=q\tau v_x$, and the current gives
\[
\sigma=\frac1{\mathcal V}\sum_k qv_xw\Phi=\langle X,\Phi\rangle=\frac{q^2}{\mathcal V}\sum_k wv_x^2\tau .
\]
For any other $\phi$, the Cauchy inequality gives
\[
\langle X,\phi\rangle^2=\Big[\frac1{\mathcal V}\sum_k\Big(X\sqrt{\tfrac{\tau}{w}}\Big)\Big(\sqrt{\tfrac{w}{\tau}}\,\phi\Big)\Big]^2
\le\sigma\,\langle\phi,P\phi\rangle .
\]
So the functional is a lower bound here. The trial $\phi=v_x$ replaces the mean lifetime, weighted by $wv_x^2$, by the inverse of the mean rate. The two agree when $\tau$ is constant.

\section{Coupled states}

Let $W_{kk'}$ be the rate from $k$ to $k'$. With Pauli blocking,
\[
C_k=\sum_{k'}\big[W_{k'k}f_{k'}(1-f_k)-W_{kk'}f_k(1-f_{k'})\big].
\]
Detailed balance makes the two equilibrium flows equal:
\[
W_{kk'}f_{0k}(1-f_{0k'})=W_{k'k}f_{0k'}(1-f_{0k})\equiv k_BT\,P_{kk'},
\]
hence $P_{kk'}=P_{k'k}$. This pairwise balance is an assumption. It holds for golden-rule rates such as those used below, but time reversal alone only relates $W_{kk'}$ to the rate from $-k'$ to $-k$ with the spins reversed, and spin-orbit skew scattering beyond the Born approximation violates it. To first order,
\[
\delta\ln\frac{f}{1-f}=\frac{\delta f}{f_0(1-f_0)}=\frac{\Phi}{k_BT}.
\]
The ratio of the first flow to the second is therefore $1+(\Phi_{k'}-\Phi_k)/k_BT$. Their difference is this excess times $k_BTP_{kk'}$, so
\[
C_k=-(P\Phi)_k,\qquad (P\Phi)_k=\sum_{k'}P_{kk'}(\Phi_k-\Phi_{k'}).
\]
Averaging the quadratic form with its copy in which $k$ and $k'$ are exchanged gives
\begin{equation}
\langle\phi,P\phi\rangle=\frac1{2\mathcal V}\sum_{kk'}P_{kk'}(\phi_k-\phi_{k'})^2\ge0 .
\label{pair}
\end{equation}

The form vanishes if $\phi$ is equal on all states linked by scattering. A constant is such a null vector; it changes the particle number. It is orthogonal to $X$ because $w$ is even and $v_x$ odd under $k\to-k$. I assume that $X$ is orthogonal to every null vector and that a solution $\Phi$ with finite $\langle\Phi,P\Phi\rangle$ exists. If a null vector overlapped $X$, nothing would stop that part of the current and $\sigma$ would be infinite. Trials need finite $\langle X,\phi\rangle$ and $0<\langle\phi,P\phi\rangle<\infty$; a null trial gives $0/0$.

\subsection*{Completing the square}

At unit field $P\Phi=X$ and $\sigma=\langle X,\Phi\rangle=\langle\Phi,P\Phi\rangle$. Because $P$ is symmetric, $\langle\Phi,P\phi\rangle=\langle P\Phi,\phi\rangle=\langle X,\phi\rangle$. Thus
\begin{align}
\langle\phi-\Phi,P(\phi-\Phi)\rangle
&=\langle\phi,P\phi\rangle-2\langle X,\phi\rangle+\sigma,\nonumber\\
2\langle X,\phi\rangle-\langle\phi,P\phi\rangle
&=\sigma-\langle\phi-\Phi,P(\phi-\Phi)\rangle\le\sigma .
\label{square}
\end{align}
Now replace $\phi$ by $c\phi$. The left side, $2c\langle X,\phi\rangle-c^2\langle\phi,P\phi\rangle$, is largest at $c=\langle X,\phi\rangle/\langle\phi,P\phi\rangle$, which gives
\begin{equation}
\boxed{\;\sigma\ge\frac{\langle X,\phi\rangle^2}{\langle\phi,P\phi\rangle}\;}
\label{bound}
\end{equation}
With this $c$ the trial obeys Kohler's constraint $\langle\phi,P\phi\rangle=\langle X,\phi\rangle$, and both sides of the constraint equal the bound. Equality in (\ref{bound}) requires $\phi\propto\Phi$, up to null vectors. The result concerns $\sigma_{xx}$ for the given bands and scattering rates. At fixed carrier density $n$ it also bounds the mobility $\mu=\sigma/(|q|n)$.

For $\phi=\Phi+\delta\,\chi$, with $\langle\Phi,P\chi\rangle=0$ and $N_\chi=\langle\chi,P\chi\rangle$, the numerator of (\ref{bound}) is $\sigma^2$ and the denominator $\sigma+\delta^2N_\chi$. The relative deficit is $\delta^2N_\chi/(\sigma+\delta^2N_\chi)$, of second order in the trial error.

As a test, 24 states with random energies, random odd velocities and random detailed-balance rates were solved with the nonlinear collision integral at small field. The conductivity agreed with the linear one within the required $10^{-4}$. The best of 5000 random trials reached 0.443 of it. Halving a small trial error reduced the deficit by a factor of 3.99, close to the expected 4.

\subsection*{Several trial functions}

Let $\phi=\sum_jc_j\phi_j$, $b_j=\langle X,\phi_j\rangle$ and $A_{ij}=\langle\phi_i,P\phi_j\rangle$, with no null combination. Then (\ref{square}) contains $2b^Tc-c^TAc$. Its gradient vanishes at $Ac=b$, where its value is $b^TA^{-1}b$. Adding functions enlarges the set searched, so this maximum cannot fall. The argument says nothing about the speed of convergence.

\section{Two limits on a ring}

\textbf{Magnetic field.} Take states at angles $\theta$ on a ring, isotropic scattering of rate $\gamma$, and drive $\cos\theta$. A magnetic field adds the antisymmetric term $\omega_c\,d/d\theta$. Inserting $\Phi=a\cos\theta+b\sin\theta$ gives
\[
\gamma a+\omega_cb=1,\qquad \gamma b-\omega_ca=0,\qquad a=\frac{\gamma}{\gamma^2+\omega_c^2}.
\]
The longitudinal current is proportional to $a$. The quotient with trial $\cos\theta$ gives $1/\gamma$ instead, since $\langle\cos\theta,\,d\cos\theta/d\theta\rangle=0$. It is too large by $1+(\omega_c/\gamma)^2$, which is 2 at $\omega_c=\gamma$; a 72-point ring gives 1.9975. Symmetry of the operator is essential. It can also be lost without a field: skew scattering with probability proportional to $1\pm\beta\sin(\theta'-\theta)$ for the two spin directions, at out-rate 1, acts on $\cos\theta$ and $\sin\theta$ like $\omega_c=\pm\beta/2$, and the quotient is too large by $1+\beta^2/4$.

\textbf{Backscattering.} Without magnetic field, let the scattering probability be proportional to $1-\alpha\cos(\theta-\theta')$, with total out-rate 1. In-scattering turns $\cos\theta$ into $-(\alpha/2)\cos\theta$, so the current decays at rate $1+\alpha/2$. Using the out-rate alone overestimates the conductivity by this factor, 1.4 at $\alpha=0.8$. The current of an approximate solution is therefore not a bound; its deviation must be put into (\ref{bound}).

\section{A parabolic valley with optical phonons and donors}

For an isotropic valley of mass $m$ write $\phi=g(\varepsilon)k_x/k$. Let $D=mk/2\pi^2$ be the density of states per spin, $\omega$ the phonon energy and $N$ the phonon occupation. The Fröhlich rate for absorption is
\[
W_{kk'}=\frac{2\pi BN}{\mathcal V|\mathbf k-\mathbf k'|^2}\,\delta(\varepsilon'-\varepsilon-\omega),\quad
B=2\pi\omega\Big(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\Big).
\]
Emission follows from detailed balance. In (\ref{pair}) the two orderings of a pair cancel the factor $\tfrac12$, and spin gives 2. With $\zeta$ the cosine between $\mathbf k$ and $\mathbf k'$, averaging over their common orientation gives
\[
\overline{(\phi_k-\phi_{k'})^2}=\tfrac13(g^2+g_+^2-2\zeta gg_+),
\]
where the subscript $+$ means energy $\varepsilon+\omega$. Let $a_0,a_1$ be the averages of $|\mathbf k-\mathbf k'|^{-2}$ and $\zeta|\mathbf k-\mathbf k'|^{-2}$ over $\zeta$. Then
\begin{equation}
\langle\phi,P\phi\rangle_{\rm LO}=\tfrac23\int d\varepsilon\,S\,[a_0(g^2+g_+^2)-2a_1gg_+],\quad
S=\frac{2\pi BN}{k_BT}DD_+f_0(1-f_{0+}).
\label{lo}
\end{equation}

Randomly placed donors of density $n_d$ with potential $4\pi/[\epsilon_s(Q^2+Q_s^2)]$, where $Q=|\mathbf k-\mathbf k'|$ and $Q_s^{-1}$ is the screening length, scatter elastically. In the Born approximation,
\[
\frac1{\tau_d}=2\pi n_d\Big(\frac{4\pi}{\epsilon_s}\Big)^2D\;\frac12\int_0^2\frac{s\,ds}{(2k^2s+Q_s^2)^2},\qquad s=1-\zeta .
\]
With $y=2k^2s/Q_s^2$ and $\beta=4k^2/Q_s^2$ the integral is
\[
\frac1{4k^4}\int_0^\beta\frac{y\,dy}{(1+y)^2}=\frac1{4k^4}\Big[\ln(1+\beta)-\frac{\beta}{1+\beta}\Big].
\]
The donors add $\tfrac23\int d\varepsilon\,Dwg^2/\tau_d$ to the quadratic form, while $\langle X,\phi\rangle=\tfrac23q\int d\varepsilon\,Dwvg$. Making (\ref{square}) stationary in $g(\varepsilon)$ gives
\[
S(a_0g-a_1g_+)+S_-(a_{0-}g-a_{1-}g_-)+\frac{Dw}{\tau_d}g=qDwv ,
\]
where the subscript $-$ means energy $\varepsilon-\omega$ and the $S_-$ term is absent below $\omega$. Energies $\varepsilon_0+j\omega$ form separate ladders, each a tridiagonal linear system.

\subsection*{The drifted trial by hand}

For $g=k$ the bracket in (\ref{lo}) is the average of $|\mathbf k-\mathbf k'|^2/|\mathbf k-\mathbf k'|^2=1$, so the phonon part is $\tfrac23\int S\,d\varepsilon$. Integration by parts gives
\[
\langle X,k_x\rangle=-\frac q{\mathcal V}\sum_kk_x\frac{\partial f_0}{\partial k_x}=qn .
\]
The deviation $uwk_x$ carries momentum density $u\langle wk_x,k_x\rangle=umn$ and loses it at the rate $u\langle k_x,Pk_x\rangle$. The loss rate is thus $\gamma=\langle k_x,Pk_x\rangle/(mn)$, and
\[
\mu\ge\frac{q^2n^2}{|q|n\cdot mn\gamma}=\frac{|q|}{m\gamma}.
\]

The numbers are for an n-type GaAs channel at 300 K with rough parameters: $m=0.067$, $\omega=36$ meV, $\epsilon_\infty=10.9$, $\epsilon_s=12.9$, and $n=n_d=10^{17}$ cm$^{-3}$. Fermi statistics give a screening length of 14.1 nm. The drifted loss rates are 3.372 ps$^{-1}$ from phonons and 1.646 ps$^{-1}$ from donors, so in SI units
\[
\mu\ge\frac{1.602\times10^{-19}}{0.067\,(9.109\times10^{-31})(5.018\times10^{12})}
=0.523\ {\rm m^2/Vs}=5232\ {\rm cm^2/Vs}.
\]
The converged ladder solution gives 5498 cm$^2$/Vs, or $\sigma=ne\mu\approx88$ S/cm. The hand-sized trial reaches 95.2\% of it.

\subsection*{Better trials and a misleading plateau}

Dropping in-scattering for both mechanisms (the $a_1$ terms for phonons, and the $\zeta$ part of the weight $1-\zeta$ for donors) gives the out-rate approximation, whose current corresponds to 1310 cm$^2$/Vs. The same deviation in (\ref{bound}) gives 5358. To see why, write $P=R-K$, with $R$ the out-rates and $K$ the in-scattering, and $\phi=R^{-1}X$. With $A=\langle X,\phi\rangle$ and $G=\langle\phi,K\phi\rangle$, the functional is $A^2/(A-G)$. Both scattering laws favour small angles, so $a_1>0$ and $G>0$. Here $G/A=1-1310/5358=0.76$.

Weighting each collision by $1-\zeta$ instead gives a current of 5762 cm$^2$/Vs, 4.8\% above the ladder value; its deviation in (\ref{bound}) gives 5440, which is 98.9\%.

The polynomial trials $k_x(\varepsilon/k_BT)^j$ behave less well. Two, three and four functions give 5263, 5268 and 5270 cm$^2$/Vs. This looks settled, yet it is 4.1\% too low; six functions give 5312. Small steps in a rising sequence of bounds do not prove convergence.

For donors alone six polynomials agree with the solution to the printed digits, while for phonons alone they reach 95.6\%. Phonon emission starts at $\varepsilon=\omega$ with a final density of states proportional to $\sqrt{\varepsilon-\omega}$, whose slope is infinite there. The solved lifetime $g/(qv)$ is 0.32 ps at $\omega$ and 0.18 ps at $1.5\omega$. I conjecture that smooth polynomials converge slowly because of this kink. Eight functions in each of 20 intervals of width $\omega$, taken as $k_x$ times polynomials in the square root of the distance from the interval's lower edge, do reproduce the ladder mobility (plain polynomials in energy in each interval reach 99.997\%), but that basis is also much larger, so the comparison does not isolate the cause.

\section{Adding scattering mechanisms}

For $P=P_1+P_2$ the inverse of (\ref{bound}) gives
\[
\frac1\sigma=\min_\phi\frac{\langle\phi,P_1\phi\rangle+\langle\phi,P_2\phi\rangle}{\langle X,\phi\rangle^2}
\ge\frac1{\sigma_1}+\frac1{\sigma_2},
\]
because separate minima cannot exceed the values at a common $\phi$. Matthiessen's rule therefore gives an upper estimate, exact when the solutions of the two separate problems are proportional.

At the same density and screening, phonons alone give 9367 and donors alone 30\,360 cm$^2$/Vs. The rule predicts 7158, which is 30\% above 5498. The drifted trial shows the conflict: its donor loss rate corresponds to 15\,950 cm$^2$/Vs, about half the donor-only mobility. Donors alone favour a deviation that grows faster with energy, which phonon emission opposes.

Electron-electron scattering can be bracketed in the same way. Its linearized quadratic form is a sum of positive weights times $(\phi_1+\phi_2-\phi_3-\phi_4)^2$ over collisions $1,2\to3,4$. It cannot raise $\sigma$, and it vanishes for $k_x$ if crystal momentum is conserved without umklapp. With all else fixed, the mobility stays between 5232 and 5498 cm$^2$/Vs. A model operator that relaxes the deviation towards $k_x$ gives 5395 when its rate equals the inverse mobility lifetime $1/(0.21\ {\rm ps})$, and 5232 when it is 1000 times faster.

\section{How far the channel model can be trusted}

The bound holds within the model, and omitted physics can move the mobility either way. Changing one ingredient at a time at fixed density:
\begin{itemize}
\item a nonparabolic band (0.6 eV$^{-1}$, no overlap factors) gives 4920 cm$^2$/Vs, or $-10.5\%$, but the Kane overlap factors of the same band model weaken large-angle scattering and reduce the shift to about $-5\%$ (5230);
\item acoustic phonons (7 eV, 140 GPa) give 5264, or $-4.3\%$; the deformation potential is uncertain and enters squared, and 13 eV would give about 4775, or $-13\%$;
\item static screening of the phonon coupling, with the same $Q_s$ as for the donors, gives 5827, or $+6.0\%$.
\end{itemize}
The rough input parameters matter as much: 0.067 is the low-temperature mass, and a room-temperature value near 0.063 gives 5959 cm$^2$/Vs ($+8.4\%$), while $\epsilon_s=13.1$ in place of 12.9 gives 5247 ($-4.6\%$). The four digits quoted above belong to the model, not to GaAs. The estimated L-valley population is 0.04\%. The plasmon energy, 13.7 meV, lies below the phonon energy of 36 meV, so the electrons do not follow the phonon field as static screening assumes; but it is not negligible either, so leaving screening out is also approximate. Random-phase screening evaluated at the phonon frequency raises the mobility by only about 2\%. The Born parameter $1/(\epsilon_sv)$ at thermal speed is 0.38, and the screening length is 1.4 effective Bohr radii, long enough for an isolated screened donor to bind a state, though only by about 0.7 meV, far less than $k_BT$. Partial-wave cross sections at the same screening length raise the drifted donor loss rate by about 11\%, to 1.83 ps$^{-1}$, and lower the ladder mobility by about 3\%, to 5350 cm$^2$/Vs. The mobility lifetime gives $\hbar/\tau=0.12\,k_BT$, but the width of a state is set by the total out-rate. Averaged over the occupied states the golden-rule out-rate is about $0.6\,k_BT$, mostly from small-angle donor scattering. Between about 0.1 and 6 meV it formally exceeds $k_BT$, but a rate far larger than the energy of the state cannot be read as its width: the rms donor potential is only 10.5 meV, or $0.41\,k_BT$. In the self-consistent Born approximation the full width at half maximum stays at or below about $0.7\,k_BT$; it averages about $0.5\,k_BT$ from the donors alone and about $0.6\,k_BT$ when the phonon width is added. Sharp energy conservation is thus only a moderate approximation here.

Room-temperature mobilities of good n-type GaAs at this doping are roughly 4000 to 5000 cm$^2$/Vs, so the model lies somewhat high. Such values are usually Hall mobilities; the Hall mobility of the model is about 3\% above its drift mobility. Real layers also contain compensating acceptors. If the charged-impurity density doubles at fixed $n$ and screening, the drifted loss rate becomes $3.372+2(1.646)=6.66$ ps$^{-1}$ and the hand bound falls by 25\%, to about 3940 cm$^2$/Vs, while the ladder value falls to about 4270. This counts acceptors and donors alike, which holds only in the Born approximation; beyond it the repulsive acceptors scatter less than the donors.

Short transistors can break the weak-field assumption. The drift speed reaches a tenth of the thermal speed, $4.5\times10^7$ cm/s, at 0.82 kV/cm, whereas 1 V across 1 $\mu$m is 10 kV/cm. There $\mu E$ would be $5.5\times10^7$ cm/s, above the thermal speed, so neither this mobility nor its lower bound applies.

\section*{Computed results}
\begin{verbatim}
Random model, nonlinear/linear conductivity: 1
Random model, best of 5000 trials / exact: 0.44318
Deficit ratio when trial error is halved: 3.9889
Magnetic ring, quotient / true sigma_xx: 1.9975
Backscattering ring, out-rate current / exact: 1.4
Temperature: 300 K
Thermal energy: 25.852 meV
Effective mass: 0.067 electron masses
LO phonon energy: 36 meV
High-frequency dielectric constant: 10.9
Static dielectric constant: 12.9
Electron and donor density: 1e+17 cm^-3
Phonon occupation: 0.33057
Chemical potential from band edge: -35.925 meV
Screening length: 14.113 nm
Drifted-trial loss rate, LO: 3.372 1/ps
Drifted-trial loss rate, donors: 1.6456 1/ps
Bound, drifted trial: 5231.9 cm2/Vs
Current, out-rate approximation: 1309.6 cm2/Vs
Bound, out-rate trial: 5358.1 cm2/Vs
Current, momentum-rate approximation: 5762.0 cm2/Vs
Bound, momentum-rate trial: 5439.6 cm2/Vs
Bound, 2 polynomial functions: 5263.1 cm2/Vs
Bound, 3 polynomial functions: 5268.0 cm2/Vs
Bound, 4 polynomial functions: 5270.3 cm2/Vs
Bound, 6 polynomial functions: 5311.8 cm2/Vs
Converged ladder mobility: 5497.9 cm2/Vs
Drifted bound / converged: 0.95162
Out-rate trial bound / converged: 0.97457
Momentum-rate trial bound / converged: 0.9894
Six-polynomial bound / converged: 0.96615
Six-polynomial bound / converged, LO only: 0.95639
Six-polynomial bound / converged, donors only: 1
Piecewise-basis bound / converged: 0.99999999
Solved lifetime at 0.1 phonon energies: 0.06039 ps
Solved lifetime at 1.0 phonon energies: 0.3153 ps
Solved lifetime at 1.5 phonon energies: 0.1792 ps
Mobility, LO phonons only: 9366.6 cm2/Vs
Mobility, donors only: 30359.6 cm2/Vs
Matthiessen estimate: 7158.2 cm2/Vs
Matthiessen excess: 30.199 %
Model e-e rate equal to 1/lifetime: 5395.2 cm2/Vs
Model e-e rate 1000 times larger: 5232.4 cm2/Vs
Nonparabolicity parameter: 0.6 1/eV
With nonparabolic band, no overlap factor: 4919.6 cm2/Vs
Acoustic deformation potential: 7 eV
Longitudinal elastic constant: 140 GPa
With acoustic phonons: 5264.0 cm2/Vs
With static screening of LO coupling: 5827.4 cm2/Vs
L-valley separation: 0.29 eV
L-valley total density-of-states mass: 0.56 electron masses
L-valley electrons / all electrons: 0.000352
Plasmon energy: 13.74 meV
Born parameter at thermal speed: 0.376
Mobility lifetime: 0.2094 ps
Collision broadening / thermal energy: 0.122
Thermal speed: 4.512e+07 cm/s
Field for drift at 10% of thermal speed: 0.821 kV/cm
\end{verbatim}
